# The squared local-field factor of a small dielectric sphere

## 1. A sphere in vacuum

Put a dielectric ball of relative permittivity $\varepsilon$ in vacuum and apply a uniform static field $\mathbf E_0$. Suppose that the ball acquires a uniform polarization $\mathbf P$. It can be pictured as two overlapping balls of charge density $+\rho$ and $-\rho$, the positive one displaced by a small vector $\boldsymbol\delta$, with $\mathbf P=\rho\boldsymbol\delta$.

Gauss's law gives the field inside one charged ball as $\rho\mathbf r/(3\varepsilon_0)$, with $\mathbf r$ measured from its centre. The two balls together give

$$
\frac{\rho(\mathbf r-\boldsymbol\delta)}{3\varepsilon_0}-\frac{\rho\,\mathbf r}{3\varepsilon_0}=-\frac{\mathbf P}{3\varepsilon_0}.
$$

This field is uniform, so the supposition is consistent. With $\mathbf P=\varepsilon_0(\varepsilon-1)\mathbf E_{\rm in}$,

$$
\mathbf E_{\rm in}=\mathbf E_0-\frac{\varepsilon-1}{3}\mathbf E_{\rm in}
\quad\Rightarrow\quad
\mathbf E_{\rm in}=\frac{3}{\varepsilon+2}\,\mathbf E_0 .
$$

The surface charge opposes the applied field. For $\varepsilon=1$ there is no ball and the factor is 1; for $\varepsilon\to\infty$ the field is expelled, as in a conductor.

A nanocrystal in a liquid differs in two ways: the surroundings are polarizable, and the field oscillates.

## 2. A sphere in a host

Let the sphere have radius $a$ and permittivity $\varepsilon_s$, and let the host have real permittivity $\varepsilon_m=n^2$, without loss or dispersion. SI units are used, permittivities are relative, and complex fields vary as $e^{-i\omega t}$.

If the sphere is much smaller than the wavelength in both media, retardation across it is negligible at leading order. Near the sphere $\mathbf E=-\nabla\phi$, and $\phi$ obeys Laplace's equation in each medium. "Far away" then means $a\ll r\ll\lambda$, where the incident wave still looks uniform.

Take $\mathbf E_0$ along $z$. The potential must be finite at the centre and approach $-E_0r\cos\theta$ far away. Try

$$
\phi_{\rm in}=-fE_0\,r\cos\theta,\qquad
\phi_{\rm out}=-E_0\left(r+\frac{D}{r^2}\right)\cos\theta .
$$

Both satisfy Laplace's equation. At $r=a$ the potential is continuous, and so is $\varepsilon\,\partial\phi/\partial r$, because there is no free surface charge:

$$
f=1+\frac{D}{a^3},\qquad
\varepsilon_s f=\varepsilon_m\left(1-\frac{2D}{a^3}\right).
$$

The first condition gives $D/a^3=f-1$. Inserting it in the second gives $\varepsilon_sf=\varepsilon_m(3-2f)$, and therefore

$$
\boxed{f=\frac{3\varepsilon_m}{\varepsilon_s+2\varepsilon_m}},\qquad
D=-a^3\,\frac{\varepsilon_s-\varepsilon_m}{\varepsilon_s+2\varepsilon_m}.
$$

No other solution exists for positive permittivities. The difference $\psi$ of two solutions has no sources and vanishes far away. Multiplying $\nabla\cdot(\varepsilon\nabla\psi)=0$ by $\psi$ and integrating by parts gives $\int\varepsilon|\nabla\psi|^2d^3r=0$: the interface terms cancel and the distant surface term vanishes. Hence $\psi$ is constant, and the constant is zero.

**Limits.** For $\varepsilon_m=1$ the result of Section 1 returns. For $\varepsilon_s=\varepsilon_m$, $f=1$. An empty cavity has $f=3\varepsilon_m/(1+2\varepsilon_m)>1$, which approaches $3/2$ in a host of high permittivity. For positive permittivities, a field is thus weakened in a sphere more polarizable than its host and strengthened in one less polarizable.

A finite-volume solution in $r$ and $\theta$, which did not assume a uniform inside field, tested this result. For $\varepsilon_s=6.2$ and $\varepsilon_m=2.25$ it gave a mean ratio of 0.6313, with a relative spread of $7\times10^{-4}$; the formula gives 0.6308. For a cavity with $\varepsilon_s=1$ in $\varepsilon_m=4$, every inside ratio agreed with $f=4/3$ to better than 0.5%.

## 3. Absorption by one transition

Let a transition between states $g$ and $e$ have transition charge density $\rho_t(\mathbf r)$, lying inside the sphere. Orthogonality of the states makes its total charge zero; its dipole is $\mathbf d=\int\rho_t\,\mathbf r\,d^3r$, taken real. The coupling to the inside potential is

$$
\int\rho_t\,\phi_{\rm in}\,d^3r=-fE_0\int\rho_t\,z\,d^3r=-fE_0d_z .
$$

Because the inside field is uniform, the shape and position of $\rho_t$ do not matter.

Here $\varepsilon_s$ is the background permittivity at the optical frequency. It contains the response of all other electrons but not of the chosen transition, which would otherwise be counted twice. Take it real for now.

For a real field $E_0\cos\omega t$, the part that drives absorption has amplitude $E_0/2$. With a normalized line shape $g(\omega)$, the golden rule gives the excitation rate

$$
W=\frac{2\pi}{\hbar^2}\left(\frac{fE_0d_z}{2}\right)^2g(\omega)
=\frac{\pi f^2E_0^2d_z^2}{2\hbar^2}\,g(\omega).
$$

The host intensity is $I=\tfrac12n\varepsilon_0cE_0^2$. The cross section is absorbed power divided by intensity:

$$
\sigma=\frac{\hbar\omega W}{I}
=\frac{\pi\omega f^2d_z^2}{\hbar\varepsilon_0nc}\,g(\omega).
$$

For a narrow line at $\omega_0$,

$$
\boxed{\int\sigma\,d\omega=\frac{\pi\omega_0f^2d_z^2}{\hbar\varepsilon_0nc}} .
$$

Random orientation replaces $d_z^2$ by $d^2/3$. The field enters the amplitude once, so the probability contains $f^2$. The $1/n$ comes from referring the cross section to the intensity in the host.

## 4. The same factor from energy loss

The golden rule treated the background and the transition separately. Classical dissipation tests that separation.

If $\varepsilon_s$ is complex, the matching algebra is unchanged and $f$ becomes complex. The mean dissipated power is $\tfrac12\omega\varepsilon_0\,{\rm Im}\,\varepsilon_s\,|fE_0|^2V$, with $V=4\pi a^3/3$. Dividing by $I$ gives

$$
\sigma=\frac{\omega V}{nc}\,|f|^2\,{\rm Im}\,\varepsilon_s .
$$

For $\varepsilon_s=7.0+1.5i$, $n=1.5$, $a=2$ nm and a photon energy of 2 eV, the absorption computed from the electric-dipole Mie coefficient was 1.00044 times this value.

Now build the transition into the permittivity. In weak excitation the upper-state amplitude $b$ obeys $\dot b=-i\omega_0b+idE/\hbar$, where $d$ is the dipole component along the field. For the induced dipole $p=d(b+b^*)$, two differentiations give

$$
\ddot p+\omega_0^2p=\frac{2\omega_0d^2}{\hbar}E .
$$

Add a damping term $\gamma\dot p$ and spread this dipole uniformly over $V$. The permittivity becomes

$$
\varepsilon(\omega)=\varepsilon_s+\frac{S}{Q},\quad
S=\frac{2\omega_0d^2}{\hbar\varepsilon_0V},\quad
Q=\omega_0^2-\omega^2-i\gamma\omega ,
$$

with $\varepsilon_s$ again the real background. Write $G=\varepsilon_s+2\varepsilon_m$. The full field factor is $3\varepsilon_m/(G+S/Q)=3\varepsilon_mQ/(GQ+S)$. Since ${\rm Im}(1/Q)=\gamma\omega/|Q|^2$,

$$
\left|\frac{3\varepsilon_mQ}{GQ+S}\right|^2\frac{S\gamma\omega}{|Q|^2}
=f^2\,\frac{S\gamma\omega}{|Q+S/G|^2},
$$

where $f=3\varepsilon_m/G$ is the background factor. With $\Omega^2=\omega_0^2+S/G$,

$$
\sigma=\frac{Vf^2S}{nc}\,
\frac{\gamma\omega^2}{(\Omega^2-\omega^2)^2+\gamma^2\omega^2}.
$$

To integrate, set $u=\omega-\Omega^2/\omega$, so that the last fraction is $\gamma/(u^2+\gamma^2)$. Call its integral over positive frequencies $J$. The substitution $\omega\to\Omega^2/\omega$ reverses the sign of $u$ and gives the same $J$ with an extra weight $\Omega^2/\omega^2$. Adding the two forms and using $du=(1+\Omega^2/\omega^2)d\omega$,

$$
2J=\int_{-\infty}^{\infty}\frac{\gamma\,du}{u^2+\gamma^2}=\pi .
$$

Thus $J=\pi/2$, and

$$
\int_0^\infty\sigma\,d\omega=\frac{\pi Vf^2S}{2nc}
=\frac{\pi\omega_0f^2d^2}{\hbar\varepsilon_0nc}.
$$

This is the golden-rule result, with the background permittivity in $f$. Within this model the transition's own polarization leaves the area unchanged and moves the line. For a small shift, $\Omega^2-\omega_0^2\approx2\omega_0(\Omega-\omega_0)$, so

$$
\hbar(\Omega-\omega_0)\approx\frac{\hbar S}{2\omega_0G}
=\frac{3d^2}{4\pi\varepsilon_0a^3(\varepsilon_s+2\varepsilon_m)} .
$$

The shift depends on the assumption of uniform polarization; a polarization concentrated toward the centre can give a considerably larger one. A calculated or measured transition energy may already contain this interaction, and it must not then be added again.

## 5. Emission from anywhere in the sphere

Emission reverses the problem: a charge distribution lies inside, and its dipole is wanted outside. Begin with one charge $q$ at distance $s$ from the centre, on the polar axis. For $s<r<a$ its potential, including the response of the surface, is

$$
\phi_{\rm in}=\sum_l\left(\frac{K_l}{r^{l+1}}+B_lr^l\right)P_l(\cos\theta),\quad
K_l=\frac{qs^l}{4\pi\varepsilon_0\varepsilon_s}.
$$

Outside, $\phi_{\rm out}=\sum_lC_lr^{-l-1}P_l(\cos\theta)$. Continuity gives $B_la^{2l+1}=C_l-K_l$. The normal condition, multiplied by $a^{l+2}$, is

$$
\varepsilon_s\left[-(l+1)K_l+l(C_l-K_l)\right]=-(l+1)\varepsilon_mC_l .
$$

Collecting the terms in $C_l$,

$$
C_l=\frac{(2l+1)\varepsilon_s}{l\varepsilon_s+(l+1)\varepsilon_m}\,K_l .
$$

**Check at $l=0$.** Here $C_0=q/(4\pi\varepsilon_0\varepsilon_m)$, the potential of the full charge in the host, as Gauss's law requires.

For $l=1$,

$$
C_1=\frac{3qs}{4\pi\varepsilon_0(\varepsilon_s+2\varepsilon_m)}
=\frac{f\,qs}{4\pi\varepsilon_0\varepsilon_m}.
$$

A dipole $p$ in the uniform host has the potential $p\cos\theta/(4\pi\varepsilon_0\varepsilon_mr^2)$. The charge therefore contributes $fq\mathbf s$ to the outside dipole. This is linear in its position vector, so summing over all charges gives

$$
\mathbf p_{\rm out}=f\sum_iq_i\mathbf s_i=f\mathbf p ,
$$

wherever the charges lie in the sphere. In the numerical grid of Section 2, a neutral set of off-centre charged rings gave an outside-to-inside dipole ratio of 0.6309, against $f=0.6308$.

**Radiated power.** In the host, with $k=n\omega/c$, the outside dipole has the far magnetic field amplitude $|H|=\omega k|fp|\sin\theta/(4\pi r)$. The wave impedance is $1/(n\varepsilon_0c)$, and $\int\sin^2\theta\,d\Omega=8\pi/3$. Hence

$$
P=\frac{1}{2n\varepsilon_0c}\,\frac{\omega^2k^2|fp|^2}{16\pi^2}\,\frac{8\pi}{3}
=\frac{n\omega^4|f|^2p^2}{12\pi\varepsilon_0c^3}.
$$

**Spontaneous emission.** Quantize plane waves in a large host volume $V_q$. In the vacuum state half of the zero-point energy $\hbar\omega/2$ of a mode is electric. If $\mathcal E$ is the root-mean-square field, $\tfrac12\varepsilon_0n^2\mathcal E^2V_q=\hbar\omega/4$, so

$$
\mathcal E^2=\frac{\hbar\omega}{2\varepsilon_0n^2V_q}.
$$

The small sphere changes the normalization negligibly as $V_q\to\infty$, but the mode field inside it is $f\mathcal E$. The two polarizations together have $V_qn^3\omega^2/(\pi^2c^3)$ modes per unit angular frequency, and the average over directions of the squared dipole component is $d^2/3$. The golden rule gives

$$
A=\frac{2\pi}{\hbar^2}\,f^2\,\frac{\hbar\omega}{2\varepsilon_0n^2V_q}\,
\frac{d^2}{3}\,\frac{V_qn^3\omega^2}{\pi^2c^3},
$$

or

$$
\boxed{A=\frac{nf^2\omega^3d^2}{3\pi\varepsilon_0\hbar c^3}} .
$$

The classical power divided by $\hbar\omega$ gives the same rate if the classical amplitude $p$ is replaced by $2d$.

If the sphere absorbs at the emission frequency, $|f|^2$ gives the radiation that reaches the far field. Energy lost as heat in the sphere is a separate decay channel. Near ${\rm Re}\,\varepsilon_s=-2\varepsilon_m$, as in some metals, $f$ becomes large, and loss and finite size must be kept.

## 6. Why both processes carry the same factor

Place the emitter, with two nondegenerate levels, in thermal radiation with $N$ photons per mode. Balance between absorption rate $R$ and emission requires

$$
N_gR=N_eA(N+1),\qquad
\frac{N_e}{N_g}=e^{-\hbar\omega/k_BT}=\frac{N}{N+1},
$$

where $N_g$ and $N_e$ are the populations. Hence $R=AN$.

The photon flux per unit angular frequency is the speed $c/n$ times the mode density times $N$, or $Nn^2\omega^2/(\pi^2c^2)$. For a narrow line with orientation-averaged cross section $\sigma_{\rm av}$,

$$
A=\frac{n^2\omega^2}{\pi^2c^2}\int\sigma_{\rm av}\,d\omega .
$$

Inserting the integrated absorption with $d_z^2\to d^2/3$ reproduces the boxed $A$. One factor $f^2$ stands on each side. A correction applied to absorption alone would violate thermal balance.

## 7. A CdSe-like dot in an organic liquid

Take a dot of radius 2.0 nm with optical permittivity 6.2, in a liquid of index 1.5. The transition energy is 2.0 eV, the dipole length $d/e$ is 0.40 nm, and the linewidth $\hbar\gamma$ is 100 meV. These are rough typical values. The permittivity 6.2 is close to the low-frequency electronic limit of bulk CdSe and stands in here for the background at 2 eV, which dispersion can make larger (Section 8). The field factor is

$$
f=\frac{3(2.25)}{6.2+2(2.25)}=\frac{6.75}{10.70}=0.631,\qquad f^2=0.398 .
$$

**Absorption.** At the line maximum $u=0$, the fraction in Section 4 equals $1/\gamma$ while its area is $\pi/2$. The peak is therefore $2/(\pi\gamma)$ times the integrated cross section. This gives $1.56\times10^{-15}$ cm² for a dipole along the field, and one third of it, $5.2\times10^{-16}$ cm², for random orientation. Quadrature of the complete line reproduced the area formula to the six decimals printed. The numerical peak shift was 8.06 meV, against 8.07 meV from the small-shift formula.

At 1 W/cm² the field amplitude is 22.4 V/cm in the host and $0.631\times22.4=14.1$ V/cm in the dot. The excitation rate at the line peak, $\sigma_{\rm av}I/(\hbar\omega)$, is $1.6\times10^3$ s⁻¹. This is far below the emission rate found next, so the assumption of weak excitation holds.

**Emission.** The same dipole in vacuum would emit at $4.86\times10^8$ s⁻¹. In the dot,

$$
A=1.5\times0.398\times4.86\times10^8\ {\rm s^{-1}}
=2.90\times10^8\ {\rm s^{-1}},
$$

a radiative lifetime of 3.45 ns. Although the host raises the rate by $n$, the screening in the dot more than cancels the gain.

With dipole, energy and dot permittivity held fixed, a host of index 1 gives $f^2=0.134$. Moving the dot into the liquid raises the emission rate by $1.5\times0.398/0.134\approx4.46$. The index alone accounts for a factor of 1.5; the rest comes from the better match of permittivities. This ratio is for a bare sphere. A colloidal dot keeps its ligand layer in either host, and the shell equations of Section 8, for a layer 1.5 nm thick with permittivity 2.1, lower the ratio to about 3.2.

If a static permittivity of 10 were used, $f^2$ would be 0.217, which is 46% below the optical value. The lattice contributes to the static response but cannot follow the optical field.

## 8. What the simple sphere leaves out

**Retardation.** Here $ka=0.030$ in the host. Full Maxwell matching for a central dipole raises the rate by 0.087% relative to the boxed formula, and by 0.022% at half the radius. The fourfold fall is the expected $(ka)^2$ scaling.

**A shell.** Divide the potential by $-E_0\cos\theta$ and write its radial part as $F r$ in the core, $Br+C/r^2$ in the shell and $r+H/r^2$ in the host. Continuity of this function and of $\varepsilon$ times its derivative at the two interfaces gives four equations for $F,B,C,H$, and $F$ replaces $f$. A 1.0 nm shell of permittivity 5.5, roughly ZnS-like, raises $f^2$ from 0.398 to 0.413.

**Elongation.** For a uniformly polarized spheroid the opposing field along axis $j$ is $-L_jP/\varepsilon_0$. The argument of Section 1 gives $1/[1+L_j(\varepsilon-1)]$ in vacuum. The matching equations depend on the ratio of permittivities alone, so $\varepsilon\to\varepsilon_s/\varepsilon_m$ gives

$$
f_j=\frac{\varepsilon_m}{\varepsilon_m+L_j(\varepsilon_s-\varepsilon_m)} .
$$

A sphere has $L_j=1/3$. For an aspect ratio of 1.2, integration over the surface charge gives 0.286 along the long axis. The other two factors follow from a sum rule. By the displaced-charge picture of Section 1, a spheroid of uniform charge density $\rho$ has the inside field components $\rho L_jx_j/\varepsilon_0$, and Gauss's law, $\nabla\cdot\mathbf E=\rho/\varepsilon_0$, then requires $\sum_jL_j=1$. Each short axis therefore has $(1-0.286)/2=0.357$. Then $f^2$ is 0.443 and 0.378, so elongation makes the rates depend on dipole direction.

**Material response.** Raising or lowering $\varepsilon_s$ by 10% gives $f^2=0.356$ or 0.448. Adding an imaginary part of 0.5 changes it only to 0.397. The 10% range is illustrative, not a bound: bulk CdSe near 2 eV has a real permittivity closer to 8, which would give $f^2=(6.75/12.5)^2=0.29$, about a quarter lower, while confinement may pull the value down again. A bulk permittivity with a sharp boundary is itself an approximation for a dot this small.

**Leakage.** A finite spherical well with effective mass $0.13m_e$ throughout and a 3 eV barrier places 2.6% of the electron probability outside the dot. The field there is not uniform. The transition charge also involves the hole, so this percentage is only a rough guide to how much of that charge lies outside; it is not itself a correction to $f^2$.

**Neighbours.** At 1 µmol/L the dots fill a fraction $\eta=2.0\times10^{-5}$ of the volume. With $\beta=(\varepsilon_s-\varepsilon_m)/(\varepsilon_s+2\varepsilon_m)$, the dipole per host volume is $3\varepsilon_0\varepsilon_m\beta\eta E$. The Lorentz correction, this dipole density divided by $3\varepsilon_0\varepsilon_m$, is $\beta\eta E$, a relative change of $7\times10^{-6}$. This mean-field estimate does not apply to close-packed films.

**Thermal population.** Suppose a dark level of equal degeneracy lies 4 meV below the bright one, and that exchange between them is fast. At 300 K the bright fraction is $1/(1+e^{4.0/25.85})=0.461$, and the lifetime grows from 3.45 to 7.47 ns.

**Beside a real dot.** Room-temperature lifetimes of CdSe dots are roughly 20 ns, several times the 3.45 ns found here. Among the effects sized in this section, the single bright level moves the number most: one dark level more than doubles the lifetime. A factor of 2 comes from sharing the population with the extra level, and the 4 meV gap adds only about 8%. Real dots have more fine-structure levels, and their dipoles differ from the round value used here, so 3.45 ns is the lifetime of one bright transition in this model, not a prediction for a measured sample. The shell, the elongation and the 10% changes of permittivity each move $f^2$ by about 4 to 13%. The full set of values is in the numerical output.

## Calculated quantities

```
Dot radius: 2.0 nm
Dot optical permittivity: 6.20
Host index: 1.50; permittivity: 2.25
Transition energy: 2.00 eV
Vacuum wavelength: 619.9 nm
Size parameter k*a in host: 0.0304
Dipole length d/e: 0.40 nm
Line width (FWHM): 100 meV
Field factor f: 0.6308
Squared factor f^2: 0.3980
Grid: mean inside field ratio: 0.6313
Grid: relative spread of field: 7.3e-04
Grid: outside/inside dipole ratio: 0.6309
Lossy test permittivity: 7.0+1.5j
Lossy sphere, Mie/formula: 1.00044
Line area, quadrature/formula: 1.000000
Line shift, numerical: 8.06 meV
Line shift, formula: 8.07 meV
Peak sigma, dipole along field: 1.557e-15 cm2
Peak sigma, orientation average: 5.190e-16 cm2
Intensity: 1.0 W/cm2
Host field amplitude: 22.41 V/cm
Inside field amplitude: 14.14 V/cm
Mean excitation rate: 1.620e+03 1/s
Emission rate, same dipole in vacuum: 4.859e+08 1/s
Emission rate in dot: 2.901e+08 1/s
Radiative lifetime in dot: 3.45 ns
Detailed-balance/full-wave rate: 0.99913
f^2 of same dot in host n=1: 0.1338
Rate ratio, host n=1.5 to n=1: 4.460
Static permittivity tried: 10.0
f^2 wrongly using static value: 0.2167
Retardation change of rate: 0.087 %
Same at half radius: 0.022 %
Shell: 1.0 nm thick, permittivity 5.5
f^2 with shell: 0.4128
Spheroid aspect ratio: 1.2
Depolarization factors: 0.2861 axis, 0.3569 side
Spheroid f^2: 0.4431 axis, 0.3779 side
f^2, permittivity +10 %: 0.3556; -10 %: 0.4484
f^2 with imaginary permittivity 0.5: 0.3971
Well: mass 0.13 m_e, barrier 3.0 eV
Electron probability outside dot: 2.63 %
Temperature: 300 K; kT: 25.85 meV
Dark level below bright: 4.0 meV
Thermal bright fraction: 0.461
Lifetime with dark level: 7.47 ns
Dot concentration: 1.0 umol/L
Dot volume fraction: 2.02e-05
Neighbour field correction, relative: 7.4e-06
```
